# Recursion and Derivative Rule of the Boys Function, Derived Two Ways: a numerical check

```python
"""Boys function F_n(x) = integral from 0 to 1 of t^(2n) exp(-x t^2) dt.

Results under test, for integer n >= 0 and real x:
    dF_n/dx = -F_(n+1)
    (2n+1) F_n = 2 x F_(n+1) + exp(-x)
Also tested: error growth when the recursion is run up or down in n, and
the potential and field of a unit Gaussian charge with density
(p/pi)^(3/2) exp(-p r^2) at distance R from its centre, where x = p R^2.
Atomic units are used for the charge example.
"""
import numpy as np
import sympy as sp
from mpmath import mp
from scipy.constants import physical_constants
from scipy.integrate import quad

mp.dps = 40


def boys(n, x):
    """Boys function from its defining integral."""
    x = mp.mpf(x)
    return mp.quad(lambda t: t**(2 * n) * mp.exp(-x * t * t), [0, 1])


def slope(n, x):
    """Central finite difference of the defining integral."""
    x = mp.mpf(x)
    h = mp.mpf(10)**(-8)
    return (boys(n, x + h) - boys(n, x - h)) / (2 * h)


# Product form of the partial integration, for symbolic n.
t, xs = sp.symbols("t x", positive=True)
ns = sp.symbols("n", integer=True, nonnegative=True)
total = sp.diff(t**(2 * ns + 1) * sp.exp(-xs * t**2), t)
parts = ((2 * ns + 1) * t**(2 * ns) - 2 * xs * t**(2 * ns + 2)) \
    * sp.exp(-xs * t**2)
assert sp.simplify(sp.expand((total - parts) * sp.exp(xs * t**2)
                             / t**(2 * ns))) == 0

# Derivative rule and recursion, including x = 0 and a negative x.
worst_slope = mp.mpf(0)
worst_recursion = mp.mpf(0)
for x in (-1, 0, 0.3, 2.16, 12):
    values = [boys(n, x) for n in range(6)]
    for n in range(5):
        slope_gap = abs(slope(n, x) + values[n + 1])
        recursion_gap = abs((2 * n + 1) * values[n]
                            - 2 * mp.mpf(x) * values[n + 1] - mp.exp(-mp.mpf(x)))
        worst_slope = max(worst_slope, slope_gap)
        worst_recursion = max(worst_recursion, recursion_gap)
assert worst_slope < 1e-13
assert worst_recursion < 1e-25
for n in range(5):
    assert abs(boys(n, 0) - mp.mpf(1) / (2 * n + 1)) < 1e-25

# Worked values at x = p R^2.
p = 1.5
R = 1.2
x = p * R * R
F = [boys(n, x) for n in range(4)]
erf_form = mp.sqrt(mp.pi) * mp.erf(mp.sqrt(x)) / (2 * mp.sqrt(x))
assert abs(F[0] - erf_form) < 1e-25
print(f"exponent p = {p:.2f} bohr^-2")
print(f"distance R = {R:.2f} bohr")
print(f"argument x = p R^2 = {x:.4f} (dimensionless)")
print(f"exp(-x) = {float(mp.exp(-x)):.10f} (dimensionless)")
for n in range(4):
    print(f"F_{n}(x) from integral = {float(F[n]):.10f} (dimensionless)")
for n in range(3):
    left = (2 * n + 1) * F[n]
    right = 2 * x * F[n + 1] + mp.exp(-x)
    print(f"n={n}: (2n+1)F_n = {float(left):.10f}, "
          f"2xF_(n+1)+exp(-x) = {float(right):.10f} (dimensionless)")
    print(f"n={n}: finite-difference dF_n/dx = {float(slope(n, x)):.10f} "
          "(dimensionless)")
print(f"largest derivative-rule gap = {float(worst_slope):.1e} (dimensionless)")
print(f"largest recursion gap = {float(worst_recursion):.1e} (dimensionless)")

# Potential by direct space integration, with the origin at the field point:
# the volume element s^2 ds removes the 1/s singularity.
norm = (p / np.pi)**1.5
nodes_s, weights_s = np.polynomial.legendre.leggauss(100)
nodes_mu, weights_mu = np.polynomial.legendre.leggauss(60)
s_max = 9.0
s = 0.5 * s_max * (nodes_s + 1)
ws = 0.5 * s_max * weights_s


def direct_potential(distance):
    square = (distance**2 + s[:, None]**2
              + 2 * distance * s[:, None] * nodes_mu[None, :])
    return 2 * np.pi * norm * np.einsum(
        "i,j,ij->", ws * s, weights_mu, np.exp(-p * square))


F0, F1 = float(F[0]), float(F[1])
prefactor = 2 * np.sqrt(p / np.pi)
potential = prefactor * F0
inner = prefactor * 2 * x * F1
outer = prefactor * np.exp(-x)
field = 4 * p**1.5 * R * F1 / np.sqrt(np.pi)

enclosed = quad(lambda r: 4 * np.pi * r * r * norm * np.exp(-p * r * r),
                0, R, epsabs=1e-13)[0]
outer_shells = quad(lambda r: 4 * np.pi * r * norm * np.exp(-p * r * r),
                    R, s_max, epsabs=1e-13)[0]
direct = direct_potential(R)
step = 1e-3
direct_field = -(direct_potential(R + step)
                 - direct_potential(R - step)) / (2 * step)
assert abs(potential - direct) < 1e-10
assert abs(inner - enclosed / R) < 1e-10
assert abs(outer - outer_shells) < 1e-10
assert abs(field - enclosed / R**2) < 1e-10
# The central difference has a truncation error of order step squared.
assert abs(field - direct_field) < 2e-6

volt = physical_constants["Hartree energy in eV"][0]
print(f"potential from F_0 = {potential:.8f} hartree/e")
print(f"potential by space integration = {direct:.8f} hartree/e")
print(f"potential from F_0, converted = {potential * volt:.4f} V")
print(f"inner part from F_1 = {inner:.8f} hartree/e")
print(f"outer part from exp(-x) = {outer:.8f} hartree/e")
print(f"charge inside R = {enclosed:.8f} e")
print(f"field from F_1 = {field:.8f} hartree/(e bohr)")
print(f"field by finite difference = {direct_field:.6f} hartree/(e bohr)")

# Error behaviour: round only the starting value, then recur at 40 digits.
top = 6
for x_text in ("0.1", "30"):
    y = mp.mpf(x_text)
    exact = [boys(n, y) for n in range(top + 1)]

    start_up = mp.mpf(mp.nstr(exact[0], 10))
    up = start_up
    growth = mp.mpf(1)
    for n in range(top):
        up = ((2 * n + 1) * up - mp.exp(-y)) / (2 * y)
        growth *= (2 * n + 1) / (2 * y)
    measured_growth = (up - exact[top]) / (start_up - exact[0])
    assert abs(measured_growth / growth - 1) < 1e-10

    start_down = mp.mpf(mp.nstr(exact[top], 10))
    down = start_down
    down_error = abs(start_down / exact[top] - 1)
    start_down_error = down_error
    for n in range(top - 1, -1, -1):
        down = (2 * y * down + mp.exp(-y)) / (2 * n + 1)
        new_error = abs(down / exact[n] - 1)
        factor = 1 - mp.exp(-y) / ((2 * n + 1) * exact[n])
        assert 0 < factor < 1
        assert abs(new_error / down_error - factor) < 1e-10
        down_error = new_error

    start_up_error = abs(start_up / exact[0] - 1)
    up_error = abs(up / exact[top] - 1)
    assert up_error > start_up_error
    assert down_error < start_down_error
    tag = f"x={x_text}"
    print(f"{tag}: F_0 = {mp.nstr(exact[0], 12)} (dimensionless)")
    print(f"{tag}: F_{top} = {mp.nstr(exact[top], 12)} (dimensionless)")
    print(f"{tag}: F_{top} by upward recursion = {mp.nstr(up, 12)} "
          "(dimensionless)")
    print(f"{tag}: absolute error growth 0 to {top} = "
          f"{float(measured_growth):.4e} (dimensionless)")
    print(f"{tag}: upward relative error, start {float(start_up_error):.3e}, "
          f"end {float(up_error):.3e} (dimensionless)")
    print(f"{tag}: downward relative error, start "
          f"{float(start_down_error):.3e}, end {float(down_error):.3e} "
          "(dimensionless)")

print("tests ok")
```

Printed output:

```
exponent p = 1.50 bohr^-2
distance R = 1.20 bohr
argument x = p R^2 = 2.1600 (dimensionless)
exp(-x) = 0.1153251210 (dimensionless)
F_0(x) from integral = 0.5802878520 (dimensionless)
F_1(x) from integral = 0.1076302618 (dimensionless)
F_2(x) from integral = 0.0480476075 (dimensionless)
F_3(x) from integral = 0.0289150269 (dimensionless)
n=0: (2n+1)F_n = 0.5802878520, 2xF_(n+1)+exp(-x) = 0.5802878520 (dimensionless)
n=0: finite-difference dF_n/dx = -0.1076302618 (dimensionless)
n=1: (2n+1)F_n = 0.3228907854, 2xF_(n+1)+exp(-x) = 0.3228907854 (dimensionless)
n=1: finite-difference dF_n/dx = -0.0480476075 (dimensionless)
n=2: (2n+1)F_n = 0.2402380374, 2xF_(n+1)+exp(-x) = 0.2402380374 (dimensionless)
n=2: finite-difference dF_n/dx = -0.0289150269 (dimensionless)
largest derivative-rule gap = 5.3e-18 (dimensionless)
largest recursion gap = 4.6e-41 (dimensionless)
potential from F_0 = 0.80194423 hartree/e
potential by space integration = 0.80194423 hartree/e
potential from F_0, converted = 21.8220 V
inner part from F_1 = 0.64256761 hartree/e
outer part from exp(-x) = 0.15937662 hartree/e
charge inside R = 0.77108114 e
field from F_1 = 0.53547301 hartree/(e bohr)
field by finite difference = 0.535473 hartree/(e bohr)
x=0.1: F_0 = 0.967643312636 (dimensionless)
x=0.1: F_6 = 0.070541950818 (dimensionless)
x=0.1: F_6 by upward recursion = 0.0647610588908 (dimensionless)
x=0.1: absolute error growth 0 to 6 = 1.6242e+08 (dimensionless)
x=0.1: upward relative error, start 3.678e-11, end 8.195e-02 (dimensionless)
x=0.1: downward relative error, start 2.858e-11, end 1.283e-20 (dimensionless)
x=30: F_0 = 0.16180215938 (dimensionless)
x=30: F_6 = 3.60496690327e-8 (dimensionless)
x=30: F_6 by upward recursion = 3.60496690373e-8 (dimensionless)
x=30: absolute error growth 0 to 6 = 2.2280e-07 (dimensionless)
x=30: upward relative error, start 1.258e-10, end 1.258e-10 (dimensionless)
x=30: downward relative error, start 7.590e-11, end 7.590e-11 (dimensionless)
tests ok
```
